# Critical hydrogen current for hydroxide precipitation at the cathode

Hydrogen evolution that accompanies metal deposition raises the pH next to the cathode. The problems below find the hydrogen current at which a hydroxide M(OH)₂ can first precipitate there, and apply the result to a model cobalt–iron bath at pH 2.5.

## Premises and conventions

- **Geometry.** The cathode is the plane $x=0$. A stagnant layer fills $0<x<d$, and at $x=d$ every concentration has its bulk value. Subscripts s and b mark surface and bulk values, and a prime means $\mathrm{d}/\mathrm{d}x$.
- **Transport.** The state is steady. The ions M²⁺, H⁺ and OH⁻ diffuse by Fick's law with constant coefficients $D_\mathrm{M}$, $D_\mathrm{H}$ and $D_\mathrm{OH}$. An inert supporting electrolyte is taken to screen the electric field, so migration is omitted.
- **Electrode reactions.** Metal deposits by M²⁺ + 2e⁻ → M with current density $i_\mathrm{M}$. Hydrogen forms by 2H⁺ + 2e⁻ → H₂ and by 2H₂O + 2e⁻ → H₂ + 2OH⁻, with combined current density $i_\mathrm{H}$. Both current densities are prescribed and count as positive for reduction. $F$ is the Faraday constant.
- **Solution.** The bath is unbuffered and the metal forms no complexes, hydroxo complexes included. The ionisation of water is at equilibrium at every point, $c_\mathrm{H}c_\mathrm{OH}=K_\mathrm{w}$. The bulk is acidic, with $D_\mathrm{H}c_\mathrm{H,b}>D_\mathrm{OH}c_\mathrm{OH,b}$.
- **Activities.** All activity coefficients and the activity of water are 1. Thus $K_\mathrm{w}$ and the solubility product $K_\mathrm{sp}$ are products of concentrations, and pH is $-\log_{10}$ of $c_\mathrm{H}$ in mol/L.
- **Saturation.** The ion product is $Q=c_\mathrm{M}c_\mathrm{OH}^2$. Precipitation changes the Gibbs energy by $-RT\ln(Q/K_\mathrm{sp})$ per mole, with $R$ the gas constant and $T$ the temperature, so it can occur where $Q>K_\mathrm{sp}$. The bulk is undersaturated, and all profiles refer to a layer free of solid.

The **critical hydrogen current** $i_\mathrm{H}^*$ is the lowest $i_\mathrm{H}$ at which $Q$ reaches $K_\mathrm{sp}$ somewhere in the layer, at fixed $i_\mathrm{M}$.

## Problem 1. The metal ion at the surface

Find the profile of M²⁺, its surface concentration and its limiting current density.

**Solution.** No reaction consumes M²⁺ inside the layer, so the flux towards the cathode is the same at every $x$. Each ion takes two electrons, which gives $D_\mathrm{M}c_\mathrm{M}'=i_\mathrm{M}/(2F)$. Integration from the bulk edge yields

$$c_\mathrm{M}(x)=c_\mathrm{M,b}-\frac{i_\mathrm{M}(d-x)}{2FD_\mathrm{M}},\qquad c_\mathrm{M,s}=c_\mathrm{M,b}-\frac{i_\mathrm{M}d}{2FD_\mathrm{M}}. \tag{1}$$

The surface concentration falls to zero at the limiting current density

$$i_\mathrm{L,M}=\frac{2FD_\mathrm{M}c_\mathrm{M,b}}{d}, \tag{2}$$

so that $c_\mathrm{M,s}=c_\mathrm{M,b}(1-i_\mathrm{M}/i_\mathrm{L,M})$.

## Problem 2. One balance for protons and hydroxide

H⁺ and OH⁻ react with each other inside the layer. Find a combination of their concentrations that is linear in $x$, and use it to relate $i_\mathrm{H}$ to the surface concentrations.

**Solution.** Let $r(x)$ be the net rate of water ionisation per volume. It produces the two ions in equal amounts, so the steady balances are

$$D_\mathrm{H}c_\mathrm{H}''+r=0,\qquad D_\mathrm{OH}c_\mathrm{OH}''+r=0.$$

Subtraction removes $r$. The combination

$$\phi=D_\mathrm{H}c_\mathrm{H}-D_\mathrm{OH}c_\mathrm{OH}$$

therefore obeys $\phi''=0$. With the fluxes $N=-Dc'$ counted positive away from the cathode, its slope is $\phi'=N_\mathrm{OH}-N_\mathrm{H}$.

Each electron that goes into hydrogen either removes one H⁺ or releases one OH⁻. Either event adds one unit to $N_\mathrm{OH}-N_\mathrm{H}$, so $\phi'=i_\mathrm{H}/F$ however the current divides between the two reactions. Hence

$$\phi(x)=\phi_\mathrm{b}-\frac{i_\mathrm{H}(d-x)}{F}. \tag{3}$$

Setting $x=0$ and solving for the current gives

$$i_\mathrm{H}=\frac{F}{d}\Big[D_\mathrm{H}(c_\mathrm{H,b}-c_\mathrm{H,s})+D_\mathrm{OH}(c_\mathrm{OH,s}-c_\mathrm{OH,b})\Big]. \tag{4}$$

The metal current does not enter (3) or (4), because the deposition reaction involves neither H⁺ nor OH⁻.

## Problem 3. The pH across the layer

Recover $c_\mathrm{H}$ and $c_\mathrm{OH}$ from $\phi$. Show that $c_\mathrm{OH}$ rises with $i_\mathrm{H}$ at every $x<d$, and find the surface composition on either side of the proton limiting current density $i_\mathrm{L,H}=FD_\mathrm{H}c_\mathrm{H,b}/d$.

**Solution.** Introduce the sum $S=D_\mathrm{H}c_\mathrm{H}+D_\mathrm{OH}c_\mathrm{OH}$. The water equilibrium gives $S^2-\phi^2=4D_\mathrm{H}D_\mathrm{OH}K_\mathrm{w}$, and therefore

$$S=\sqrt{\phi^2+4D_\mathrm{H}D_\mathrm{OH}K_\mathrm{w}},\qquad c_\mathrm{H}=\frac{S+\phi}{2D_\mathrm{H}},\qquad c_\mathrm{OH}=\frac{S-\phi}{2D_\mathrm{OH}}. \tag{5}$$

Since $\mathrm{d}S/\mathrm{d}\phi=\phi/S$,

$$\frac{\mathrm{d}\ln c_\mathrm{OH}}{\mathrm{d}\phi}=\frac{\phi/S-1}{S-\phi}=-\frac1S. \tag{6}$$

By (3), raising $i_\mathrm{H}$ lowers $\phi$ at every $x<d$. By (6), this raises $c_\mathrm{OH}$, and at fixed $i_\mathrm{M}$ it raises $Q$ wherever metal ions are present.

At the surface, $\phi_\mathrm{s}=(i_\mathrm{L,H}-i_\mathrm{H})d/F-D_\mathrm{OH}c_\mathrm{OH,b}$. Where $|\phi_\mathrm{s}|\gg2\sqrt{D_\mathrm{H}D_\mathrm{OH}K_\mathrm{w}}$, equation (5) has $S\approx|\phi_\mathrm{s}|$. With the bulk hydroxide term dropped, the two branches are

$$c_\mathrm{H,s}\approx c_\mathrm{H,b}\left(1-\frac{i_\mathrm{H}}{i_\mathrm{L,H}}\right)\quad(i_\mathrm{H}<i_\mathrm{L,H}),\qquad c_\mathrm{OH,s}\approx\frac{(i_\mathrm{H}-i_\mathrm{L,H})\,d}{FD_\mathrm{OH}}\quad(i_\mathrm{H}>i_\mathrm{L,H}).$$

On the first branch, protons from the bulk supply the hydrogen current. On the second, the excess of $i_\mathrm{H}$ over $i_\mathrm{L,H}$ sets the surface hydroxide concentration.

## Problem 4. Where the ion product is largest

Towards the cathode $c_\mathrm{OH}$ rises while $c_\mathrm{M}$ falls. For $i_\mathrm{H}>0$ and $i_\mathrm{M}<i_\mathrm{L,M}$, find a sufficient condition for $Q$ to be largest at the surface.

**Solution.** Differentiate $\ln Q=\ln c_\mathrm{M}+2\ln c_\mathrm{OH}$, using (1), (3) and (6):

$$(\ln Q)'=\frac{i_\mathrm{M}}{2FD_\mathrm{M}c_\mathrm{M}}-\frac{2i_\mathrm{H}}{FS}=-\frac{2i_\mathrm{H}}{FS}\,(1-\rho),\qquad \rho=\frac{i_\mathrm{M}S}{4D_\mathrm{M}c_\mathrm{M}i_\mathrm{H}}. \tag{7}$$

Thus $Q$ falls with distance wherever $\rho<1$, that is, wherever $g=4D_\mathrm{M}i_\mathrm{H}c_\mathrm{M}-i_\mathrm{M}S$ is positive. The profile $c_\mathrm{M}$ is linear, and (3) and (5) give

$$S''=\frac{4D_\mathrm{H}D_\mathrm{OH}K_\mathrm{w}}{S^3}\left(\frac{i_\mathrm{H}}{F}\right)^2>0.$$

So $g$ is concave. A concave function that is positive at both ends of an interval is positive throughout it. The two conditions

$$\rho_\mathrm{s}<1\quad\text{and}\quad\rho_\mathrm{b}<1 \tag{8}$$

therefore ensure that $Q$ decreases across the whole layer and has its maximum at the cathode.

## Problem 5. The critical hydrogen current

(a) Find $i_\mathrm{H}^*$ when (8) holds at the current that saturates the surface. (b) Simplify it by dropping the surface protons and the bulk hydroxide, and find the error of doing so.

**Solution.** (a) The surface is saturated when its hydroxide concentration equals

$$c^*=\sqrt{K_\mathrm{sp}/c_\mathrm{M,s}},$$

and its proton concentration is then $K_\mathrm{w}/c^*$. Inserting both into (4) gives

$$i_\mathrm{H}^*=\frac{F}{d}\left[D_\mathrm{H}c_\mathrm{H,b}+D_\mathrm{OH}\sqrt{\frac{K_\mathrm{sp}}{c_\mathrm{M,s}}}-D_\mathrm{H}K_\mathrm{w}\sqrt{\frac{c_\mathrm{M,s}}{K_\mathrm{sp}}}-D_\mathrm{OH}c_\mathrm{OH,b}\right]. \tag{9}$$

By (8), the rest of the layer is undersaturated at this current. By Problem 3, the whole layer is undersaturated at any lower current. Equation (9) is therefore the critical current.

(b) The third term in the bracket belongs to the surface protons and the fourth to the bulk hydroxide. Dropping them leaves the short form

$$\boxed{\,i_\mathrm{H}^*\approx\frac{F}{d}\left[D_\mathrm{H}c_\mathrm{H,b}+D_\mathrm{OH}\sqrt{\frac{K_\mathrm{sp}}{c_\mathrm{M,s}}}\right],\qquad c_\mathrm{M,s}=c_\mathrm{M,b}-\frac{i_\mathrm{M}d}{2FD_\mathrm{M}}\,} \tag{10}$$

Its first term is $i_\mathrm{L,H}$. Its second is proportional to the hydroxide concentration $c^*$ at a saturated surface, and it grows as deposition depletes the metal ion.

Both dropped terms are negative, so (10) exceeds (9). The excess, as a fraction of $i_\mathrm{L,H}$, is

$$\varepsilon=\frac{K_\mathrm{w}/c^*}{c_\mathrm{H,b}}+\frac{D_\mathrm{OH}c_\mathrm{OH,b}}{D_\mathrm{H}c_\mathrm{H,b}}. \tag{11}$$

The short form thus gives the total current to a small relative error when $\varepsilon\ll1$.

The offset of the threshold from $i_\mathrm{L,H}$ needs a separate condition. Let $\gamma$ be the ratio of the dropped surface proton term to the retained hydroxide term. Then (9) becomes

$$i_\mathrm{H}^*-i_\mathrm{L,H}=\frac{FD_\mathrm{OH}}{d}\Big[(1-\gamma)c^*-c_\mathrm{OH,b}\Big],\qquad \gamma=\frac{D_\mathrm{H}K_\mathrm{w}c_\mathrm{M,s}}{D_\mathrm{OH}K_\mathrm{sp}}. \tag{12}$$

The short form reproduces this offset when $\gamma\ll1$ and $c_\mathrm{OH,b}\ll c^*$. For $\gamma>1$ the offset is negative, and the surface saturates before the proton limiting current is reached.

## Problem 6. The metal at its limiting current

Equations (9) and (10) diverge as $c_\mathrm{M,s}\to0$. Show that the critical current is nevertheless finite at $i_\mathrm{M}=i_\mathrm{L,M}$, and find an upper bound for it.

**Solution.** Now $c_\mathrm{M}=c_\mathrm{M,b}\,x/d$. The ion product vanishes at the cathode, so saturation begins inside the layer and the premise of (9) is not met.

Write the hydrogen current as $i_\mathrm{H}=(F/d)(\phi_\mathrm{b}+D_\mathrm{OH}w)$, where $w>0$ is a concentration. Equation (3) becomes $\phi=-D_\mathrm{OH}(w-ax)$ with $a=i_\mathrm{H}/(FD_\mathrm{OH})$. Because $\phi_\mathrm{b}>0$, the point $x=w/a$ lies within the layer. The definition of $\phi$ implies $c_\mathrm{OH}>-\phi/D_\mathrm{OH}$, so for $0<x<w/a$

$$Q>\frac{c_\mathrm{M,b}}{d}\,x\,(w-ax)^2.$$

The derivative of $x(w-ax)^2$ is $(w-ax)(w-3ax)$. The maximum lies at $x=w/(3a)$ and has the value $4w^3/(27a)$. With $ad=(\phi_\mathrm{b}+D_\mathrm{OH}w)/D_\mathrm{OH}$, the peak of the lower bound on $Q$ equals $K_\mathrm{sp}$ when

$$\frac{4D_\mathrm{OH}\,c_\mathrm{M,b}\,w^3}{27\,(\phi_\mathrm{b}+D_\mathrm{OH}w)}=K_\mathrm{sp}. \tag{13}$$

The left side rises from zero without bound as $w$ grows, so there is one positive root $w_0$. At the corresponding current the layer is already supersaturated, and hence

$$i_\mathrm{H}^*<\frac{F}{d}\,(\phi_\mathrm{b}+D_\mathrm{OH}w_0). \tag{14}$$

## Problem 7. Co(II) in a cobalt–iron bath

A bath at pH 2.5 contains 0.3 mol/L of Co(II) and 0.02 mol/L of Fe(II). Cobalt deposits at 15 mA/cm² and iron at 2 mA/cm². Take all dissolved iron to be divalent and each hydroxide to be a separate pure phase.

The following values are assumed parameters of a model bath, and all results below belong to that model.

| Parameter | Assumed value |
|---|---|
| $d$ | 50 µm |
| $D_\mathrm{H}$ | 9 × 10⁻⁹ m²/s |
| $D_\mathrm{OH}$ | 5 × 10⁻⁹ m²/s |
| $D_\mathrm{M}$, both metals | 7 × 10⁻¹⁰ m²/s |
| $K_\mathrm{w}$ | 10⁻¹⁴ (mol/L)² |
| $K_\mathrm{sp}$ of Co(OH)₂ | 10⁻¹⁵ (mol/L)³ |
| $K_\mathrm{sp}$ of Fe(OH)₂ | 10⁻¹⁶ (mol/L)³ |

(a) Find the critical hydrogen current for Co(OH)₂. (b) Check that saturation begins at the surface and that Fe(OH)₂ does not saturate earlier. (c) Assess the short form. (d) Bound the threshold when cobalt deposits at its limiting current.

**Solution.** (a) Each metal obeys (1) with its own partial current, and both see the same hydroxide profile. Equations (1) and (2) and the definition of $c^*$ give:

| Quantity | Co(II) | Fe(II) |
|---|---|---|
| $i_\mathrm{L,M}$ (mA/cm²) | 81.0 | 5.40 |
| $c_\mathrm{M,s}$ (mol/L) | 0.244 | 0.0126 |
| $c^*$ (mol/L) | 6.40 × 10⁻⁸ | 8.91 × 10⁻⁸ |
| Surface pH at saturation | 6.81 | 6.95 |

The bulk proton concentration is 0.00316 mol/L, so $i_\mathrm{L,H}$ is 5.49 mA/cm². For cobalt, the hydroxide term of (9) adds 6.17 × 10⁻⁵ mA/cm². The surface proton term subtracts 2.72 × 10⁻⁴ mA/cm², and the bulk hydroxide term subtracts 3.05 × 10⁻⁹ mA/cm². To three figures, the critical current $i_\mathrm{H}^*$ is **5.49 mA/cm²**.

(b) At this current, (7) gives $\rho_\mathrm{s}$ = 6.9 × 10⁻⁶ and $\rho_\mathrm{b}$ = 0.093 for cobalt. For iron the values are 1.8 × 10⁻⁵ and 0.19. All four are below 1, so both ion products peak at the cathode.

There the iron ion product is the fraction $(c^*_\mathrm{Co}/c^*_\mathrm{Fe})^2$ = 0.52 of its solubility product. Co(OH)₂ therefore saturates first in this model, because it has the smaller ratio $K_\mathrm{sp}/c_\mathrm{M,s}$.

(c) Equation (11) gives $\varepsilon$ = 4.9 × 10⁻⁵, so the short form is accurate for the total current. However, $\gamma$ = 4.4 exceeds 1. By (12) the threshold lies below $i_\mathrm{L,H}$, by the fraction 3.8 × 10⁻⁵, whereas (10) places it above by the fraction 1.1 × 10⁻⁵. With both offsets this small, the model's threshold reduces to

$$i_\mathrm{H}^*\approx\frac{FD_\mathrm{H}c_\mathrm{H,b}}{d}.$$

(d) The root of (13) is $w_0$ = 5.04 × 10⁻⁶ mol/L. By (14), the solid-free layer is supersaturated with Co(OH)₂ at a hydrogen current 0.089 % above $i_\mathrm{L,H}$. Complete depletion of cobalt at the surface cannot raise the threshold beyond that value.

## Problem 8. The operating window of the model bath

Keep the metal currents and the parameters of Problem 7. (a) Follow the surface pH and the cobalt saturation ratio as $i_\mathrm{H}$ passes through $i_\mathrm{L,H}$. (b) Express the threshold as a current efficiency. (c) For a hydrogen current of 4 mA/cm², find the surface pH and the bulk pH at which Co(OH)₂ can first precipitate.

**Solution.** (a) Equations (3) and (5) at $x=0$ give, for the solid-free layer:

| $i_\mathrm{H}/i_\mathrm{L,H}$ | Surface pH | $Q_\mathrm{s}/K_\mathrm{sp}$ for Co(OH)₂ |
|---|---|---|
| 0.5 | 2.80 | 9.8 × 10⁻⁹ |
| 0.9 | 3.50 | 2.4 × 10⁻⁷ |
| 0.99 | 4.50 | 2.4 × 10⁻⁵ |
| 0.999 | 5.50 | 0.0024 |
| 1 | 7.13 | 4.4 |
| 1.001 | 8.76 | 7900 |

Between the ratios 0.999 and 1.001 the surface pH climbs by 3.3 units. The saturation pH of both hydroxides lies inside this step, so both saturate at hydrogen currents within that narrow interval.

(b) The current efficiency for metal deposition is

$$\eta=\frac{i_\mathrm{Co}+i_\mathrm{Fe}}{i_\mathrm{Co}+i_\mathrm{Fe}+i_\mathrm{H}}.$$

At the threshold, the total current density is 22.5 mA/cm² and $\eta$ is 75.6 %. At these metal currents, the layer is undersaturated for any higher efficiency.

(c) A hydrogen current of 4 mA/cm² is 72.8 % of the critical value. Equations (3) and (5) give a surface pH of 3.07, below the saturation pH of 6.81.

A change of bulk pH at fixed partial currents and fixed $d$ leaves $c_\mathrm{M,s}$ and $c^*$ unchanged. By (3), the surface saturates when $\phi_\mathrm{b}$ has fallen to

$$\phi_\mathrm{b}=\frac{D_\mathrm{H}K_\mathrm{w}}{c^*}-D_\mathrm{OH}c^*+\frac{i_\mathrm{H}d}{F}.$$

Equation (5) converts this to a bulk proton concentration of 0.00230 mol/L, and (8) holds for both metals at this point too. In the model bath, Co(OH)₂ can therefore first precipitate at the cathode when the bulk pH has risen from 2.5 to **2.64**.